# Optimum pH for ceria-silica bonding at the mean surface pKa

For a silanol of pKa 7.0 and a ceria hydroxyl of pKa 10.0, a simple model of their bonding gives the same rate at pH 7.0 as at pH 10.0, namely 0.53 of the maximum, and the maximum lies at pH 8.5. If the two pKa values are exchanged, the maximum stays at pH 8.5, but the rate there is a thousand times smaller. The position of the peak and its height evidently obey different rules, and both follow from the protonation of the two surfaces.

The reaction is the one by which a ceria abrasive is taken to grip an oxide film during polishing,

$$\mathrm{SiO^-}+\mathrm{CeOH}\longrightarrow \mathrm{Ce{-}O{-}Si}+\mathrm{OH^-}.$$

The silanol must have lost its proton and the ceria hydroxyl must have kept its own. Let $H=10^{-\mathrm{pH}}$ be the proton activity, and let the acidity constants be

$$K_s=\frac{H\,[\mathrm{SiO^-}]}{[\mathrm{SiOH}]},\qquad K_c=\frac{H\,[\mathrm{CeO^-}]}{[\mathrm{CeOH}]},$$

with $pK_s=-\log_{10}K_s$ and $pK_c=-\log_{10}K_c$. These are apparent constants: they describe the surfaces as they are in the slurry, and for now they are taken not to vary with pH. Each silanol is either SiOH or SiO⁻, so its deprotonated fraction is

$$\theta_s=\frac{[\mathrm{SiO^-}]}{[\mathrm{SiOH}]+[\mathrm{SiO^-}]}=\frac{1}{1+H/K_s}=\frac{1}{1+10^{\,pK_s-\mathrm{pH}}}.$$

In the same way the protonated fraction of the ceria hydroxyls is

$$\theta_c=\frac{1}{1+K_c/H}=\frac{1}{1+10^{\,\mathrm{pH}-pK_c}}.$$

Suppose that proton exchange is fast compared with bonding, so that these equilibrium fractions hold throughout, and that the two sites are protonated independently. A pair of facing sites is then ready to react with probability $f=\theta_s\theta_c$. If the rate constant, the frequency of contacts and the number of free sites do not depend on pH, the forward bonding rate is $r=kf$ with constant $k$, and the largest rate is found where $1/f$ is smallest.

Multiplying the two denominators gives

$$\frac1f=1+10^{\,pK_s-pK_c}+10^{\,pK_s-\mathrm{pH}}+10^{\,\mathrm{pH}-pK_c}.$$

The first two terms do not contain the pH. The last two have a product, $10^{\,pK_s-pK_c}$, that does not contain it either, which suggests measuring the pH from the point where they are equal. Define

$$\mathrm{pH}^*=\frac{pK_s+pK_c}{2},\qquad x=\mathrm{pH}-\mathrm{pH}^*,\qquad q=10^{-(pK_c-pK_s)/2}.$$

Then $pK_s-\mathrm{pH}=-(pK_c-pK_s)/2-x$ and $\mathrm{pH}-pK_c=-(pK_c-pK_s)/2+x$, so the last two terms are $q\,10^{-x}$ and $q\,10^{x}$. Since $10^x+10^{-x}=2\cosh(x\ln10)$,

$$\frac1f=1+q^2+2q\cosh(x\ln 10).$$

The hyperbolic cosine has a single minimum, at $x=0$, and $q$ is positive. The rate therefore has a single maximum, at

$$\boxed{\mathrm{pH}^*=\tfrac12\,(pK_s+pK_c)},$$

and it is symmetric about that point. Nothing in the argument required $pK_c$ to exceed $pK_s$.

The balance behind this result can be seen by differentiating the logarithms of the two fractions:

$$\frac{d\ln\theta_s}{d\,\mathrm{pH}}=\ln10\,(1-\theta_s),\qquad \frac{d\ln\theta_c}{d\,\mathrm{pH}}=-\ln10\,(1-\theta_c).$$

Raising the pH helps in proportion to the silanols that still hold a proton, and hurts in proportion to the ceria hydroxyls that have lost theirs. At the optimum these two idle fractions are equal, which for ideal titration curves happens midway between the pKa values.

At $x=0$ the cosine is 1, and the height of the maximum is

$$f^*=\frac{1}{1+2q+q^2}=\frac{1}{(1+q)^2}.$$

For the values 7.0 and 10.0, $q=10^{-1.5}=0.0316$ and $f^*=1/1.0316^2=0.940$, so nearly every facing pair is ready to react. Exchanging the pKa values replaces $q$ by $1/q$, and the height becomes $1/(1+1/q)^2=q^2/(1+q)^2$. It is smaller by the factor $q^2=10^{-3}$, which gives $9.4\times10^{-4}$. In that case the ceria hydroxyl loses its proton before the silanol does, and at pH 8.5 most pairs consist of SiOH and CeO⁻.

The rates at the two pKa values follow from the same expression. There $x=\pm(pK_c-pK_s)/2$, so that $2\cosh(x\ln10)=q+1/q$ and $1/f=2(1+q^2)$. Relative to the maximum,

$$\frac{f}{f^*}=\frac{(1+q)^2}{2(1+q^2)}=\frac{1.0642}{2.0020}=0.532.$$

The full width of the peak at half height, $W$, is found by setting $1/f=2/f^*$:

$$1+q^2+2q\cosh u=2(1+q)^2,\qquad u=\tfrac12W\ln10.$$

Moving $1+q^2$ to the right leaves $2q\cosh u=1+4q+q^2$. Dividing by $2q$ gives $\cosh u=2+\tfrac12(q+1/q)$, and hence

$$W=\frac{2}{\ln10}\,\operatorname{arccosh}\!\left[2+\cosh\frac{(pK_c-pK_s)\ln10}{2}\right].$$

The example gives $W=3.10$ pH units. When the pKa values are far apart, $W$ approaches their separation. When they coincide it takes its smallest value, $(2/\ln10)\operatorname{arccosh}3=1.53$. In the example the top is broad: one pH unit away from the optimum the rate is still 0.81 of its maximum. At pH 5.0 and pH 12.0 it has fallen to 0.011, because far out one exponential dominates $1/f$ and each further pH unit costs a factor of ten.

A measured peak of this shape does not prove which partner had lost its proton. The alternative pair, SiOH with CeO⁻, has probability $(1-\theta_s)(1-\theta_c)$. Since $\theta_s/(1-\theta_s)=K_s/H$ and $\theta_c/(1-\theta_c)=H/K_c$,

$$\frac{\theta_s\theta_c}{(1-\theta_s)(1-\theta_c)}=\frac{K_s}{K_c}=10^{\,pK_c-pK_s}.$$

The proton activity has cancelled. Both pairs have lost one proton in total, so they respond to pH in the same way as long as the pKa values do not vary with pH. In the example the ratio is 1000, and a reaction through the alternative pair with a rate constant 1000 times larger would give the same curve. The mean rule is a consequence of the stated mechanism, but agreement with the rule cannot single that mechanism out.

The first assumption to examine is independence. Two facing sites that are both deprotonated repel each other, and this costs an energy $w$. Relative to the fully protonated pair, the statistical weights of the four states are

$$1,\qquad \frac{K_s}{H},\qquad \frac{K_c}{H},\qquad \frac{K_sK_c}{H^2}\,e^{-w/kT},$$

where $k$ in $kT$ is Boltzmann's constant. The second state is the reactive one. Dividing the sum of the weights by $K_s/H$ gives

$$\frac1f=\frac{H}{K_s}+1+\frac{K_c}{K_s}+\frac{K_c}{H}\,e^{-w/kT}.$$

The derivative with respect to $H$ vanishes when $H^2=K_sK_c\,e^{-w/kT}$, so

$$\mathrm{pH}_{\rm opt}=\mathrm{pH}^*+\frac{w}{2kT\ln10}.$$

The repulsion delays the loss of the second proton and moves the optimum up. Two unit charges 0.50 nm apart in water of relative permittivity 78.4, without screening by salt, have $w=1.43\,kT$ at 298 K. The shift is $1.43/4.605=0.31$ pH units.

Ceria hydroxyls can also take up a proton. Let CeOH₂⁺ have acidity constant $K_1$ and let it be unreactive. The neutral fraction becomes $1/(1+H/K_1+K_c/H)$, and with independent sites

$$\frac1f=\left(1+\frac{H}{K_s}\right)\left(1+\frac{H}{K_1}+\frac{K_c}{H}\right).$$

Expanding the product and setting its derivative with respect to $H$ to zero gives

$$\frac{K_c}{H^2}=\frac1{K_1}+\frac1{K_s}+\frac{2H}{K_sK_1}.$$

The last term may be dropped if $2H\ll K_s+K_1$. Then $H^2=K_sK_c/(1+K_s/K_1)$, and the optimum moves up by

$$\tfrac12\log_{10}\!\left(1+10^{\,pK_1-pK_s}\right).$$

With $pK_1=6.0$ this is $\tfrac12\log_{10}1.1=0.021$ pH units, against 0.022 when the last term is kept. The effect is small here because the silanols are mostly protonated, and so already idle, in the range where CeOH₂⁺ is abundant.

Silanols need not all be alike. If 20% have pKa 4.5 and the rest 8.5, the rate is the weighted sum of two peaks centred at 7.25 and 9.25. Both rise below 7.25 and both fall above 9.25, so the maximum of the sum lies between, and the calculation places it at 9.18. Averaging the silanol pKa first would give 7.7 and an optimum of 8.85, so a mean pKa is no substitute for the sum of the peaks.

Temperature enters through the pKa values. With constant enthalpy $\mathcal H$ and entropy $\mathcal S$ of proton loss, $pK=(\mathcal H/T-\mathcal S)/(R\ln10)$. The entropy cancels between two temperatures, and the mean of the two pKa values moves by

$$\Delta\mathrm{pH}^*=\frac{\mathcal H_s+\mathcal H_c}{2R\ln10}\left(\frac1T-\frac1{T_0}\right).$$

For assumed enthalpies of 20 and 40 kJ/mol, warming from 298 K to 323 K lowers the optimum by 0.41 pH units.

A correction that becomes much larger when the ionisable sites are dense comes from the charge of each surface as a whole. A negative surface attracts protons, so the pH at the surface is lower than in the bulk. If $\psi$ is the surface potential and $y=F\psi/RT$, the local proton activity is $He^{-y}$ and the local pH is $\mathrm{pH}+y/\ln10$. The pKa values 7.0, 10.0 and 6.0 are now read as intrinsic ones, which refer to the local pH. Inserting the local pH in $\theta_s$ shows that the apparent value is

$$pK_s^{\rm app}=pK_s-\frac{y_s}{\ln10},$$

with the corresponding expression for ceria. A negative potential raises the apparent pKa.

The potential follows from the charge. In a mean-field description with point ions of a 1:1 salt, the Poisson-Boltzmann equation is $y''=\kappa^2\sinh y$, where $\kappa^2=2ne^2/(\varepsilon kT)$, $n$ is the number density of each ion and $\varepsilon$ is the permittivity of water. Multiplying by $2y'$ and integrating from the bulk, where $y$ and $y'$ vanish, gives $y'^2=2\kappa^2(\cosh y-1)=4\kappa^2\sinh^2(y/2)$. The potential decays away from the wall, so $y'=-2\kappa\sinh(y/2)$. The surface charge density is $\sigma=-\varepsilon(kT/e)\,y'$ at the wall, and therefore

$$\sigma=\sqrt{8\varepsilon kTn}\,\sinh\frac y2.$$

This must equal the charge carried by the ionised sites, which itself depends on $y$. The two conditions are solved together for each surface, treated as isolated. The ionic strength is 0.01 mol/L of salt plus the hydroxide concentration, taken as $10^{\,\mathrm{pH}-14}$ mol/L.

For 0.05 ionisable sites per nm² on both surfaces the optimum is at pH 8.79, for 0.5 per nm² at 10.19, and for 5 per nm² at 11.94. The last is 3.4 pH units above the mean of the intrinsic values. The potentials there are $-232$ mV on silica and $-152$ mV on ceria, which raise the apparent pKa values to 10.92 and 12.57. Their mean is 11.74, only 0.20 below the optimum. At 0.5 sites per nm² the mean of the apparent values is 10.03, which is 0.16 below the optimum.

The remaining difference can be traced. Let $d_s$ and $d_c$ be the slopes of the local pH against the bulk pH at the two surfaces. By the chain rule the maximum now requires

$$(1-\theta_s)\,d_s=(\theta_--\theta_+)\,d_c,$$

where $\theta_-$ and $\theta_+$ are the fractions of CeO⁻ and CeOH₂⁺. At the two higher densities $\theta_+$ is negligible. Writing the fractions with the apparent values at the optimum gives

$$\frac{1+10^{\,pK_c^{\rm app}-\mathrm{pH}}}{1+10^{\,\mathrm{pH}-pK_s^{\rm app}}}=\frac{d_c}{d_s}.$$

Equal slopes return the mean. If both powers of ten are large compared with 1, the optimum lies above the mean by about $\tfrac12\log_{10}(d_s/d_c)$. For 5 sites per nm² the slopes are 1.25 and 0.56, and this estimate gives 0.17, close to the 0.20 found.

The silica slope above 1 may look odd, since charging a surface should hold its local pH back. For a strongly negative surface $\sinh(y/2)\approx-\tfrac12e^{-y/2}$, so the charge balance reads $\ln\theta_s=\tfrac12\ln I-\tfrac12y+\text{const}$, with $I$ the ionic strength. Let $\phi$ be the share of hydroxide in $I$, so that $d\ln I/d\,\mathrm{pH}=\phi\ln10$. Differentiating, with $dy/d\,\mathrm{pH}=(d_s-1)\ln10$, gives $(1-\theta_s)d_s=\tfrac12\phi-\tfrac12(d_s-1)$, or

$$d_s=\frac{1+\phi}{1+2(1-\theta_s)}.$$

At pH 11.94 the hydroxide is 0.0087 mol/L out of 0.0187, so $\phi=0.47$, while $1-\theta_s=0.087$. The result is $1.47/1.17=1.25$. The silica is almost fully ionised, and the added base mainly screens its charge.

In an actual oxide polish the pKa values used here are rough, and a well-hydroxylated silica carries roughly 5 silanols per nm², so the densest case has a realistic number of sites for silica; the same number is simply assumed for ceria. Its optimum near pH 12 should still not be read as a prediction for a slurry. At $-232$ mV the point ions would reach $0.0187\,e^{9.03}\approx156$ mol/L at the silica wall, nearly three times the concentration of water molecules in pure water. Real ions cannot pack so densely, so the potentials and apparent pKa values of this case lie outside the range where point ions are a fair description. Bound counterions, overlap of the two charged layers at contact, adsorbed additives and the dissolution of silica in strong base are also left out. What the case does show is that, within this model, surface charge can put the optimum more than three pH units above the mean of the intrinsic pKa values, whereas the mean of the apparent values, taken at the optimum, misses it by about 0.2 or less when both surfaces carry the same site density, and by up to about 0.3, in either direction, when one carries 5 and the other 0.05 sites per nm². The apparent values themselves drift with pH: taken one unit below the optimum, their mean falls short of it by about 0.55 at both 0.5 and 5 sites per nm². The rule is useful for choosing a pH when both apparent pKa values have been determined at the slurry's own salt level and temperature, near the intended pH, when facing sites still ionise nearly independently at contact, when bond formation limits removal, and when the rate constant and the frequency of contacts vary little with pH. The last condition is demanding. With the constants used here the charge of ceria changes sign at pH 8, midway between 6.0 and 10.0, while silica stays negative, so the electrostatic force between abrasive and film turns from attraction to repulsion across the peak, and the contact frequency in a real slurry can change with it. If bond breaking or transport limits removal, the removal rate may also peak elsewhere. The full set of values is in the numerical output below.

## Numbers as computed

```
silanol pKa: 7.0; ceria hydroxyl pKa: 10.0
CeOH2+ pKa: 6.0
optimum pH, ideal model: 8.500
q: 0.03162
reactive pair fraction at optimum: 0.9396
full width at half height: 3.104 pH units
narrowest width (equal pKa): 1.531 pH units
pH 5.0: rate / maximum rate = 0.0105
pH 7.0: rate / maximum rate = 0.5316
pH 7.5: rate / maximum rate = 0.8060
pH 8.5: rate / maximum rate = 1.0000
pH 9.5: rate / maximum rate = 0.8060
pH 10.0: rate / maximum rate = 0.5316
pH 12.0: rate / maximum rate = 0.0105
pKa values exchanged: optimum pH 8.500
  reactive fraction there: 9.396e-04
(SiO-,CeOH)/(SiOH,CeO-) ratio at any pH: 1000.0
pair distance: 0.50 nm; water permittivity: 78.4
pair repulsion: 1.430 kT
  optimum shift: +0.310 pH units
amphoteric ceria, optimum shift: +0.0219 pH units
  from the short formula: +0.0207 pH units
two silanols: 20% pKa 4.5, rest pKa 8.5
  optimum pH: 9.182
proton-loss enthalpies: 20 and 40 kJ/mol
warming 298.15 K to 323.15 K: shift -0.407 pH units
charged surfaces, salt 0.01 mol/L, intrinsic pKa as above
site density 0.05 nm^-2: optimum pH 8.79
  shift from ideal mean: +0.29 pH units
  potentials: silica -31 mV, ceria -2 mV
  apparent pKa: silica 7.53, ceria 10.03
  mean of apparent pKa: 8.78
  local pH slopes: silica 0.947, ceria 0.932
site density 0.50 nm^-2: optimum pH 10.19
  shift from ideal mean: +1.69 pH units
  potentials: silica -129 mV, ceria -51 mV
  apparent pKa: silica 9.19, ceria 10.87
  mean of apparent pKa: 10.03
  local pH slopes: silica 0.862, ceria 0.446
site density 5.00 nm^-2: optimum pH 11.94
  shift from ideal mean: +3.44 pH units
  potentials: silica -232 mV, ceria -152 mV
  apparent pKa: silica 10.92, ceria 12.57
  mean of apparent pKa: 11.74
  local pH slopes: silica 1.252, ceria 0.561
```
